# The Ruedenberg expansion and its reduction to the Mulliken formula

## Premises

**Student:** A two-electron integral can have its four orbitals on four different atoms. The Ruedenberg expansion claims to rewrite it as a sum of integrals over at most two centres, with nothing lost. What must be assumed to get rid of two centres?

**Lecturer:** Conventions first. We use atomic units, with lengths in bohr and energies in hartree. Orbitals are real, their scalar product is $\langle f|g\rangle=\int fg\,d^3r$, and $\|f\|^2=\langle f|f\rangle$. For two charge densities $f$ and $g$ we write

$$(f|g)=\iint\frac{f(\mathbf r_1)\,g(\mathbf r_2)}{|\mathbf r_1-\mathbf r_2|}\,d^3r_1\,d^3r_2 . \tag{1}$$

The two-electron integral $(ab|cd)$ is the case $f=ab$, $g=cd$, where $ab$ is the pointwise product of two orbitals. There are three premises.

1. Each atom carries a set of functions centred on it and orthonormal among themselves. The letters $a,k$ label functions on atom A, and $b,l$ those on B; likewise $c,m$ belong to C and $d,n$ to D. Functions on different atoms have overlaps such as $S_{kl}=\langle k|l\rangle$.
2. Each atom's set is complete in the space of square-integrable functions on all of three-dimensional space.
3. Each function has finite kinetic energy, so $\|\nabla a\|$ is finite.

**Student:** I object to the second premise. It asks functions centred on A to reproduce an orbital that sits on B. Does such a set exist, if it must also contain my valence orbitals?

**Lecturer:** We can construct it. The eigenfunctions of a three-dimensional isotropic harmonic oscillator centred on A are complete in that space. Put your orthonormal valence orbitals first, append the oscillator functions, and apply Gram–Schmidt orthonormalisation, dropping any function that depends linearly on its predecessors. The result is complete and orthonormal. Each member is a finite combination of functions with finite kinetic energy, so the third premise holds for it if it holds for your orbitals.

## The expansion

**Lecturer:** By completeness we can expand $b$ in the set on A, and $a$ in the set on B. By orthonormality the coefficients are the overlaps:

$$b=\sum_{k\in A}S_{kb}\,k,\qquad a=\sum_{l\in B}S_{al}\,l . \tag{2}$$

Multiply the first series by $a$ and the second by $b$. Each then represents the product $ab$, and so does their mean:

$$ab=\frac12\sum_{k\in A}S_{kb}\,ak+\frac12\sum_{l\in B}S_{al}\,lb . \tag{3}$$

This is the Ruedenberg expansion. On the left is a two-centre density. On the right, every product $ak$ has both factors on A, and every product $lb$ has both on B.

**Student:** If each set is complete, the two together are linearly dependent. Doesn't that make the coefficients ambiguous?

**Lecturer:** Each series in (2) uses a single orthonormal set, in which the coefficients are unique. The freedom you suspect appears when we combine them: weights $\lambda$ and $1-\lambda$ would represent $ab$ as well as two halves do.

**Student:** Then why one half?

**Lecturer:** Because we are going to truncate. Keep a finite number of functions on each atom and define the projectors

$$P_A=\sum_{k\ \mathrm{kept}}|k\rangle\langle k|,\qquad P_B=\sum_{l\ \mathrm{kept}}|l\rangle\langle l| .$$

The weighted density is $\lambda\,a\,(P_Ab)+(1-\lambda)\,(P_Ba)\,b$. Calling the other atom the first one interchanges the weights, and the two results differ by

$$(2\lambda-1)\left[a\,(P_Ab)-(P_Ba)\,b\right].$$

The bracket need not vanish: with $a$ and $b$ as the kept functions it equals $S_{ab}(a^2-b^2)$. For the prescription to respect $ab=ba$ at every truncation we therefore need $\lambda=1/2$. The truncated Ruedenberg density is

$$\rho_{ab}=\frac12\left[a\,(P_Ab)+(P_Ba)\,b\right], \tag{4}$$

which is (3) with both sums restricted to the kept functions. From now on the kept functions include $a$ and $b$ themselves. If both orbitals are on the same atom, the projectors leave them unchanged, and (4) returns the product $ab$.

## Convergence

**Student:** You went too fast. The series (2) converge in the mean. You multiplied them by a function, and you intend to integrate them against a singular kernel. Why should the integrals converge?

**Lecturer:** We prove it by bounding the remainder. Put $Q_A=1-P_A$ and $Q_B=1-P_B$. Subtracting (4) from $ab$ gives

$$\Delta_{ab}=ab-\rho_{ab}=\frac12\left[a\,(Q_Ab)+(Q_Ba)\,b\right]. \tag{5}$$

Call the norms of the two discarded parts $\delta_b=\|Q_Ab\|$ and $\delta_a=\|Q_Ba\|$. The orbitals are normalised and the kept functions are orthonormal, so

$$\delta_b^2=1-\sum_{k\ \mathrm{kept}}S_{kb}^2,\qquad \delta_a^2=1-\sum_{l\ \mathrm{kept}}S_{al}^2 . \tag{6}$$

By Parseval's identity both tend to zero as the kept sets grow to the complete ones.

Next we need a norm suited to (1). In Fourier space the Coulomb kernel is $4\pi/q^2$, which is positive. Hence $(f|g)$ is a scalar product on densities of finite self-energy, and $\|f\|_{\mathrm{el}}=\sqrt{(f|f)}$ obeys the Cauchy–Schwarz and triangle inequalities.

**Student:** But (6) controls the ordinary norm. The singularity is still there.

**Lecturer:** The third premise deals with it. Hardy's inequality in three dimensions states that, for a square-integrable function with a square-integrable gradient and for any point $\mathbf r_0$,

$$\int\frac{a(\mathbf r)^2}{|\mathbf r-\mathbf r_0|^2}\,d^3r\le4\,\|\nabla a\|^2 .$$

Let $g$ be any square-integrable function. Apply Cauchy–Schwarz to the factors $|a|/|\mathbf r-\mathbf r_0|$ and $|g|$. The potential of the density $ag$ is then bounded at every point:

$$\int\frac{|a\,g|}{|\mathbf r-\mathbf r_0|}\,d^3r\le2\,\|\nabla a\|\,\|g\| .$$

Cauchy–Schwarz also gives $\int|ag|\,d^3r\le\|g\|$, since $\|a\|=1$. The integral $(ag|ag)$ is the density integrated against its own potential, so it cannot exceed the product of these two bounds. Taking the square root,

$$\|ag\|_{\mathrm{el}}\le\kappa_a\|g\|,\qquad \kappa_a=\sqrt{2\,\|\nabla a\|} . \tag{7}$$

Use (7) on each term of (5), with $g=Q_Ab$ in the first and $g=Q_Ba$ in the second. The triangle inequality gives

$$\|\Delta_{ab}\|_{\mathrm{el}}\le\varepsilon_{ab}=\frac12\left(\kappa_a\delta_b+\kappa_b\delta_a\right). \tag{8}$$

**Student:** That covers one density. The integral has two, and you are truncating both.

**Lecturer:** Insert $\rho_{ab}=ab-\Delta_{ab}$ and $\rho_{cd}=cd-\Delta_{cd}$ and multiply out:

$$(ab|cd)-(\rho_{ab}|\rho_{cd})=(\Delta_{ab}|cd)+(ab|\Delta_{cd})-(\Delta_{ab}|\Delta_{cd}).$$

By (7), $\|ab\|_{\mathrm{el}}\le\kappa_a$ and $\|cd\|_{\mathrm{el}}\le\kappa_c$, so both are finite. Cauchy–Schwarz on each term yields

$$\left|(ab|cd)-(\rho_{ab}|\rho_{cd})\right|\le\varepsilon_{ab}\|cd\|_{\mathrm{el}}+\varepsilon_{cd}\|ab\|_{\mathrm{el}}+\varepsilon_{ab}\varepsilon_{cd} . \tag{9}$$

The right side tends to zero as the four kept sets become complete, in whatever order they grow. Writing out $(\rho_{ab}|\rho_{cd})$ and taking that limit proves the identity

$$\begin{aligned}(ab|cd)=\frac14\Big[&\sum_{k,m}S_{kb}S_{md}\,(ak|cm)+\sum_{k,n}S_{kb}S_{cn}\,(ak|nd)\\+&\sum_{l,m}S_{al}S_{md}\,(lb|cm)+\sum_{l,n}S_{al}S_{cn}\,(lb|nd)\Big].\end{aligned} \tag{10}$$

Each integral on the right is the interaction of two one-centre densities, so it involves at most two centres. The price of removing the other two is that the sums are infinite.

## What survives truncation

**Student:** Then I have exchanged one integral for infinitely many. What do I gain by stopping at a finite number?

**Lecturer:** A factorisation. Take $M$ atoms with $N$ kept functions each, and let these functions be the orbital basis. Number the distinct one-centre products $\omega_\alpha$; there are $MN(N+1)/2$ of them. Equation (4) has the form $\rho_{ab}=\sum_\alpha X_{ab,\alpha}\,\omega_\alpha$, with coefficients fixed by overlaps. Therefore

$$(\rho_{ab}|\rho_{cd})=\sum_{\alpha,\beta}X_{ab,\alpha}\,\Gamma_{\alpha\beta}\,X_{cd,\beta},\qquad \Gamma_{\alpha\beta}=(\omega_\alpha|\omega_\beta). \tag{11}$$

Regard the integrals as a matrix with one orbital pair as row index and the other as column index. Its dimension is $MN(MN+1)/2$, quadratic in the number of atoms. The approximation $X\Gamma X^{T}$ has rank at most $MN(N+1)/2$, linear in the number of atoms. For one s and three p functions per atom the rank is at most $10M$. The matrix is also positive semidefinite, because it is a matrix of scalar products.

**Student:** If I discard most of the series for $b$, don't I discard most of the charge in $ab$?

**Lecturer:** You discard none of the net charge. Orthonormality gives $\int ak\,d^3r=1$ for $k=a$ and zero otherwise, and likewise on B. Integrating (4) term by term leaves

$$\int\rho_{ab}\,d^3r=\frac12S_{ab}+\frac12S_{ab}=S_{ab}=\int ab\,d^3r .$$

We can say more. Let $v$ be a bounded potential. Multiply (5) by $v$, integrate, and use the fact that $Q_A$ and $Q_B$ are symmetric and equal to their own squares:

$$\int v\,\Delta_{ab}\,d^3r=\frac12\langle Q_A(va)|Q_Ab\rangle+\frac12\langle Q_Ba|Q_B(vb)\rangle . \tag{12}$$

Each term pairs two discarded parts. For the first to contribute, $b$ must reach outside the kept space on A, and multiplication by $v$ must also carry $a$ outside that space. A constant potential does not, because $Q_Aa=0$.

## Mixing the orbitals on an atom

**Student:** I can describe an atom by s and p orbitals or by hybrids, and I can point the axes as I please. The truncated sums contain different terms in each case. Why should the answers agree?

**Lecturer:** Because (4) depends on the kept functions through their projector. Mix the kept functions on each atom with orthogonal matrices $U$ and $W$:

$$a_i'=\sum_kU_{ki}\,k,\qquad b_j'=\sum_lW_{lj}\,l .$$

Since $UU^{T}=1$,

$$\sum_i|a_i'\rangle\langle a_i'|=\sum_{k,k'}(UU^{T})_{kk'}\,|k\rangle\langle k'|=P_A ,$$

and in the same way $P_B$ is unchanged. With the projectors fixed, (4) is linear in $a$ and linear in $b$. Hence

$$\rho_{a_i'b_j'}=\sum_{k,l}U_{ki}W_{lj}\,\rho_{kl} . \tag{13}$$

The true products obey the same law, $a_i'b_j'=\sum_{k,l}U_{ki}W_{lj}\,kl$. Approximating and then mixing gives the same density as mixing and then approximating.

For complex orbitals the product is $a^*b$, and (4) becomes $\frac12[a^*(P_Ab)+(P_Ba)^*b]$. A unitary $U$ leaves the projector unchanged because $UU^\dagger=1$, and (13) holds with $U_{ki}^*$ in place of $U_{ki}$.

**Student:** Equation (13) says that the densities change. What is it that stays invariant?

**Lecturer:** The energy of a given state. Return to real orbitals and let $\gamma$ be the spin-summed density matrix of a closed-shell determinant. Its Hartree–Fock two-electron energy is

$$E_2=\frac12\sum_{\mu\nu\eta\tau}\gamma_{\mu\nu}\gamma_{\eta\tau}\left[(\mu\nu|\eta\tau)-\frac12(\mu\eta|\nu\tau)\right],$$

where the indices run over the basis functions of all atoms. Collect the atomic mixings in one block-diagonal orthogonal matrix $T$. The same state then has the density matrix $T^{T}\gamma T$, and by (13) each index of an approximate integral acquires one factor $T$. Every index in $E_2$ occurs once on a density matrix and once on an integral. The factors combine to $TT^{T}=1$, so the approximate $E_2$ is unchanged.

**Student:** You haven't mentioned shells. Where do they enter?

**Lecturer:** The proof requires the mixing to stay inside the kept space. A full shell consists of all $2\ell+1$ spherical harmonics of one angular momentum $\ell$, multiplied by a common radial function. A rotation of the axes mixes these functions orthogonally among themselves. If we keep full shells, every rotation of the axes is therefore one of the mixings just treated. If we kept a single p orbital, a rotation could turn it into one we had discarded, and the projector would change.

## The Mulliken formula

**Student:** What is the shortest truncation that still keeps the charge?

**Lecturer:** The charge came from the terms $k=a$ and $l=b$. Keep just those two, so that $P_Ab$ becomes $S_{ab}\,a$ and $P_Ba$ becomes $S_{ab}\,b$. Equation (4) reduces to

$$\rho^{\mathrm M}_{ab}=\frac12S_{ab}\left(a^2+b^2\right). \tag{14}$$

Do the same for $cd$. Each double sum in (10) shrinks to one term, and we obtain the Mulliken formula

$$(ab|cd)\approx\frac14S_{ab}S_{cd}\left[(aa|cc)+(aa|dd)+(bb|cc)+(bb|dd)\right]. \tag{15}$$

The bounds (8) and (9) still apply, with $\delta_a^2=\delta_b^2=1-S_{ab}^2$. The one-centre products that remain are the $MN$ orbital squares, so the matrix defined by (15) has rank at most $MN$.

Subtracting (14) from (4) shows what has been removed:

$$\rho_{ab}-\rho^{\mathrm M}_{ab}=\frac12\sum_{k\ne a}S_{kb}\,ak+\frac12\sum_{l\ne b}S_{al}\,lb , \tag{16}$$

with sums over kept functions. Each term has zero net charge. The two densities coincide whenever $b$ is orthogonal to all the other kept functions on A and $a$ is orthogonal to all the other kept functions on B.

**Student:** If (14) is a special case of (4), it should inherit the invariance.

**Lecturer:** The proof used one fixed projector per atom. In (14) the projector on A is $|a\rangle\langle a|$, which changes with the pair being approximated, so linearity in $a$ is lost.

Here is a counterexample. Let $\sigma_A$ and $\sigma_B$ be p orbitals pointing at each other along the bond, with nonzero overlap $S_{\sigma\sigma}$. Let $x_A$ be a p orbital of the same shell as $\sigma_A$, perpendicular to the bond. Reflection in the plane $x=0$ reverses $x_A$ and preserves $\sigma_B$. Their overlap therefore vanishes, and (14) replaces $x_A\sigma_B$ by zero.

Now use the orbitals $p_\pm=(x_A\pm\sigma_A)/\sqrt2$, which point along the bisectors of the old axes. Their overlaps with $\sigma_B$ are $\pm S_{\sigma\sigma}/\sqrt2$, and $x_A=(p_++p_-)/\sqrt2$. Apply (14) to $p_+\sigma_B$ and to $p_-\sigma_B$ and recombine. The terms in $\sigma_B^2$ cancel, leaving

$$\frac{S_{\sigma\sigma}}4\left(p_+^2-p_-^2\right)=\frac{S_{\sigma\sigma}}2\,x_A\sigma_A .$$

The same product has been replaced by zero with one choice of axes and by a nonzero density with another. The Mulliken formula is therefore not invariant under mixing on an atom.

## A nearest-neighbour pair in silicon

**Student:** I want to see the size of these effects for a bond in crystalline silicon, against an integral evaluated without the expansion.

**Lecturer:** We model the bond by two atoms at an assumed distance $R_0$ = 2.4 Å. Each carries one 3s and three 3p nodeless Slater orbitals with an assumed common exponent $\zeta$ = 1.4 bohr⁻¹. The results belong to this model.

Measure lengths in units of $1/\zeta$. The unit of energy is then 38.1 eV, and the separation is $R=\zeta R_0$ = 6.35. In polar coordinates about either atom, the normalised orbitals are

$$s=\sqrt{\frac{2}{45\pi}}\;r^2e^{-r},\quad \sigma=\sqrt3\,s\cos\theta,\quad x=\sqrt3\,s\sin\theta\cos\varphi,\quad y=\sqrt3\,s\sin\theta\sin\varphi . \tag{17}$$

On each atom $\theta$ is measured from the direction towards the other atom, and the azimuth $\varphi$ is common to both. We shall compute $I_{ab}=(ab|s_As_A)$, with $a$ on A and $b$ on B. Its second density is already on one centre, so the whole error comes from the treatment of $ab$.

By the shell theorem of electrostatics, the spherical density $s_A^2$ has the potential

$$v(r)=\frac8{45}\left[\frac1r\int_0^ru^6e^{-2u}\,du+\int_r^\infty u^5e^{-2u}\,du\right].$$

Repeated integration by parts gives

$$v(r)=\frac1r\left[1-e^{-2r}\left(1+\frac53r+\frac43r^2+\frac23r^3+\frac29r^4+\frac2{45}r^5\right)\right], \tag{18}$$

and $I_{ab}=\int ab\,v\,d^3r$.

**Student:** That is still a two-centre integral in three dimensions. How do you evaluate it?

**Lecturer:** Use the distances $r$ from A and $t$ from B as coordinates. The volume element is $(rt/R)\,dr\,dt\,d\varphi$, with $|r-R|\le t\le r+R$, and the law of cosines gives

$$\cos\theta_A=\frac{r^2+R^2-t^2}{2Rr},\qquad \cos\theta_B=\frac{t^2+R^2-r^2}{2Rt}.$$

Insert (17) and integrate over $\varphi$. For a function $g$ of the distance from A,

$$\int ab\,g\,d^3r=\frac4{45R}\int_0^\infty dr\,r^3e^{-r}g(r)\int_{|r-R|}^{r+R}dt\,t^3e^{-t}\,w_{ab} . \tag{19}$$

The angular factors, with the first index on A, are

$$w_{ss}=1,\qquad w_{s\sigma}=\sqrt3\cos\theta_B,\qquad w_{\sigma s}=\sqrt3\cos\theta_A,$$

$$w_{\sigma\sigma}=3\cos\theta_A\cos\theta_B,\qquad w_{xx}=w_{yy}=\frac{3r}{2t}\sin^2\theta_A .$$

The last one uses $r\sin\theta_A=t\sin\theta_B$. All other pairs vanish in the integration over $\varphi$. The inner integrand is a polynomial in $t$ times an exponential, so it integrates in closed form, and we do the outer integral numerically. Setting $g=1$ gives the overlaps, with $S_{s\sigma}=S_{\sigma s}$ by the mirror symmetry of the pair. Setting $g=v$ gives the direct values of $I_{ab}$.

**Student:** And the approximations need the one-centre products in the same potential.

**Lecturer:** Yes. On A the potential is spherical, so the orthogonality of the angular factors makes $(ak|s_As_A)$ vanish for $k\ne a$. All four orbitals have the same radial function, so for $k=a$ the integral has the common value

$$F=\frac8{45}\int_0^\infty r^6e^{-2r}\,v(r)\,dr .$$

On B define the matrix $J_{lb}=(lb|s_As_A)$. In terms of Legendre polynomials $\mathcal P_L(\cos\theta_B)$, the products are $s\sigma=\sqrt3\,s^2\mathcal P_1$ and $\sigma^2=s^2(1+2\mathcal P_2)$, while $x^2$ and $y^2$ average over $\varphi$ to $s^2(1-\mathcal P_2)$. We therefore need three integrals, for $L=0,1,2$:

$$G_L=\frac4{45R}\int_0^\infty dr\,r\,v(r)\int_{|r-R|}^{r+R}dt\,t^5e^{-2t}\,\mathcal P_L(\cos\theta_B). \tag{20}$$

The nonzero elements of $J$ are

$$J_{ss}=G_0,\quad J_{s\sigma}=J_{\sigma s}=\sqrt3\,G_1,\quad J_{\sigma\sigma}=G_0+2G_2,\quad J_{xx}=J_{yy}=G_0-G_2 .$$

Integrating (4), with the full 3s and 3p shells kept, and (14) against $v$ gives the Ruedenberg and Mulliken values

$$I^{\mathrm R}_{ab}=\frac12\Big(S_{ab}F+\sum_lS_{al}J_{lb}\Big),\qquad I^{\mathrm M}_{ab}=\frac12S_{ab}\left(F+J_{bb}\right). \tag{21}$$

In the model, $F$ = 9.83 eV, $G_0$ = 5.78 eV, $G_1$ = 0.907 eV and $G_2$ = 0.253 eV. In the table, each error is the approximate value minus the direct value, as a percentage of the direct value.

| Pair $ab$ | $S_{ab}$ | Direct (eV) | Ruedenberg (eV) | Error (%) | Mulliken (eV) | Error (%) |
|---|---|---|---|---|---|---|
| $s_As_B$ | 0.334 | 2.81 | 2.90 | 3.5 | 2.61 | -7.1 |
| $s_A\sigma_B$ | 0.376 | 3.55 | 3.29 | -7.3 | 3.03 | -14.7 |
| $\sigma_As_B$ | 0.376 | 3.01 | 3.23 | 7.4 | 2.93 | -2.5 |
| $\sigma_A\sigma_B$ | 0.378 | 3.51 | 3.34 | -4.8 | 3.05 | -13.2 |
| $x_Ax_B$ | 0.189 | 1.48 | 1.45 | -2.0 | 1.45 | -2.0 |

**Student:** Why do the two approximations agree in the last row and nowhere else?

**Lecturer:** Among the kept functions, $x_A$ overlaps with $x_B$ alone, and conversely, so (16) vanishes for that pair. In the other four rows (16) contains the product $s\sigma$ on each atom. The one on A contributes nothing in a spherical potential. The one on B adds $\sqrt3\,G_1/2$ times an overlap, which is $S_{s\sigma}$, $S_{ss}$, $S_{\sigma\sigma}$ and $S_{\sigma s}$ in the order of the rows. These factors are positive, so the Ruedenberg value lies above the Mulliken value in all four.

**Student:** Does the convergence proof account for the size of the errors? Four functions are far from a complete set.

**Lecturer:** Take the first row. The kept functions on A hold a fraction $S_{ss}^2+S_{\sigma s}^2$ = 0.253 of the squared norm of $s_B$, so (6) gives $\delta_a=\delta_b$ = 0.865. Differentiating (17) and integrating gives $\|\nabla s\|^2=1/5$ in the scaled units. The second density has no remainder and has norm $\sqrt F$, so the bound (9) becomes $\kappa_s\delta_b\sqrt F$ = 15.8 eV. That exceeds the integral itself, whereas the actual error has magnitude 0.097 eV. The bound proves convergence, but at this truncation it is loose. It makes no use of the fact, shown in (12), that a constant part of the potential contributes no error.

**Student:** Then test the invariance. For a tetrahedrally bonded atom I would choose sp³ hybrids.

**Lecturer:** On each atom take four orthonormal sp³ hybrids, one of which, $h=(s+\sqrt3\,\sigma)/2$, points along the bond. The two bond hybrids have overlap $S_{hh}$ = 0.692. By linearity the direct integral is

$$I_{hh}=\frac14\left[I_{ss}+\sqrt3\,(I_{s\sigma}+I_{\sigma s})+3I_{\sigma\sigma}\right], \tag{22}$$

which equals 6.17 eV.

Combining the Ruedenberg values of the table as in (22) gives 6.06 eV. Transforming $S$ and $J$ to the hybrids first, and then applying (21) with the sum over all four hybrids, gives 6.06 eV. The two agree, as (13) requires.

Combining the Mulliken values as in (22) gives 5.52 eV. Applying the Mulliken formula to the hybrids themselves gives $\frac12S_{hh}(F+J_{hh})$, with $J_{hh}=G_0+\frac32(G_1+G_2)$, which is 6.01 eV.

**Student:** So with complete orthonormal sets the expansion is an identity, and with full shells it keeps the charge and the independence of axes and hybrids. Cutting it down to $k=a$ and $l=b$ keeps the charge and loses that independence.

**Lecturer:** Yes. For this bond integral of the model, the full-shell expansion gives one value, with an error of -1.9 percent in either basis. The Mulliken formula gives two values that differ by 0.49 eV, although the two bases span the same space on each atom.